# Grain-Boundary Barrier in Polysilicon and Its Peak with Doping: a numerical check

```python
# Grain-boundary barrier of uniformly doped n-type polysilicon (slab grains).
# Result under test, for traps that fill fully:
#   V_B = q N L^2/(8 eps)    if N L <= Qt   (grain fully depleted)
#   V_B = q Qt^2/(8 eps N)   if N L >= Qt   (traps full)
# with its maximum over N at N L = Qt, of height q Qt L/(8 eps).
# N donor density, L grain width, Qt traps per boundary area, eps permittivity,
# VT = kT/q, depth = trap energy below the conduction band edge (in eV).
# The reference is a shooting solution of the nonlinear Poisson equation with
# Boltzmann electrons and Fermi occupation of the traps. SI units inside.
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import odeint, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
eps_r = 11.7
eps = eps_r * sc.epsilon_0
T = 300.0
L = 30e-9
Qt = 3e16
mid_depth, shallow_depth = 0.56, 0.20
gap, donor_depth = 1.12, 0.045
mass_dos_e, mass_dos_h = 1.08, 0.81
mass_light, mass_heavy = 0.19, 0.92


def band_density(mass, temp):
    return 2 * (mass * m0 * kB * temp / (2 * math.pi * hbar**2))**1.5


VT = kB * T / q
Nc = band_density(mass_dos_e, T)
Nstar = Qt / L
Vmax = q * Qt * L / (8 * eps)


def depletion_barrier(N, width=L):
    if N * width <= Qt:
        return q * N * width**2 / (8 * eps)
    return q * Qt**2 / (8 * eps * N)


def full_barrier(N, width=L, depth=mid_depth, vt=VT, nc=Nc, rtol=1e-9):
    """Return barrier (V), trap filling, centre and boundary n/N."""
    A = q * N * (width / 2)**2 / (eps * vt)

    def shoot(t):
        # t = ln((N - n_centre)/n_centre); w = band bending in units of kT
        s = float(expit(t))

        def rhs(y, x):
            return (y[1], A * (s * math.exp(-y[0]) - math.expm1(-y[0])))

        w, slope = odeint(rhs, [0.0, 0.0], [0.0, 1.0], rtol=rtol,
                          atol=1e-10 * s, mxstep=20000)[-1]
        log_r = -np.logaddexp(0.0, t)
        filling = expit(log_r - w + math.log(N / nc) + depth / vt)
        trapped = N * width * slope / A
        return w, trapped, filling, log_r

    def mismatch(t):
        w, trapped, filling, log_r = shoot(t)
        return trapped / Qt - filling

    t = brentq(mismatch, -100.0, 600.0, xtol=1e-9)
    w, trapped, filling, log_r = shoot(t)
    return vt * w, trapped / Qt, math.exp(log_r), math.exp(log_r - w)


def find_peak(depth, low, high):
    res = minimize_scalar(
        lambda u: -full_barrier(Nstar * math.exp(u), depth=depth)[0],
        bounds=(math.log(low), math.log(high)), method="bounded",
        options={"xatol": 1e-4})
    return math.exp(res.x), -res.fun


ratios = [0.25, 0.5, 1.0, 2.0, 4.0]

# Depletion formulas as the small-kT limit of the full equation
worst_low = 0.0
for ratio in ratios:
    N = ratio * Nstar
    errors = []
    for vt in (0.004, 0.002):
        V = full_barrier(N, vt=vt)[0]
        errors.append(V - depletion_barrier(N))
        assert abs(errors[-1]) < 1.02 * vt
    if ratio < 1:
        assert abs(errors[1]) < 1e-5
    if ratio > 1:
        assert abs(errors[1] / errors[0] - 0.5) < 0.03
    worst_low = max(worst_low, abs(errors[1]))

# Upper bound and first integral at room temperature, deep and shallow traps
table = []
for depth in (mid_depth, shallow_depth):
    for ratio in ratios:
        N = ratio * Nstar
        V, fill, nc_rel, nb_rel = full_barrier(N, depth=depth)
        Q = fill * Qt
        assert V <= q * Q * L / (8 * eps) * (1 + 1e-6)
        assert V <= q * min(N * L, Qt) * L / (8 * eps) * (1 + 1e-6)
        integral = q * Q**2 / (8 * eps * N) + VT * (nc_rel - nb_rel)
        assert abs(V - integral) < 1e-6
        if depth == mid_depth:
            table.append((N, depletion_barrier(N), V, fill, nc_rel, nb_rel))

# Position and height of the peak
peak_ratio, peak_V = find_peak(mid_depth, 0.4, 2.5)
assert abs(peak_ratio - 1) < 0.02
assert 0.985 * Vmax < peak_V <= Vmax * (1 + 1e-6)
shallow_ratio, shallow_V = find_peak(shallow_depth, 0.3, 10.0)
assert shallow_ratio > 1.1 and shallow_V < 0.9 * Vmax

# At fixed doping the barrier saturates with grain size
size_V = [full_barrier(Nstar, width=k * L)[0] for k in (0.5, 1, 2, 4)]
assert size_V[0] < size_V[1] < size_V[2] < size_V[3] + 1e-6
assert abs(size_V[3] - (depletion_barrier(Nstar, 4 * L) + VT)) < 1e-3

# Numerical convergence of the shooting solution
shift = abs(full_barrier(2 * Nstar, rtol=1e-6)[0] - table[3][2])
assert shift < 1e-4


# Spherical grain of diameter L; each surface trap is shared by two grains
def sphere_barrier(N):
    R = L / 2
    core = max(0.0, R**3 - 3 * R**2 * Qt / (2 * N))**(1 / 3)
    def field(y):
        r = y * R
        return q * N * (r**3 - core**3) / (3 * eps * r**2) if r > 0 else 0.0
    return R * quad(field, core / R, 1.0)[0]


sphere = minimize_scalar(lambda k: -sphere_barrier(k * Nstar),
                         bounds=(1.0, 8.0), method="bounded",
                         options={"xatol": 1e-6})
assert abs(sphere.x - 3) < 1e-2
assert abs(-sphere.fun / Vmax - 1) < 1e-2


# Thermally averaged WKB current relative to pure over-barrier emission.
# Unit transmission is assumed above the top, which overstates the current.
def tunnel_factor(mass):
    def action(E):
        low = math.sqrt(E / Vmax)
        area = quad(lambda y: math.sqrt(max(Vmax * y * y - E, 0.0)),
                    low, 1.0)[0]
        return 4 * (L / 2) * math.sqrt(2 * mass * m0 * q) / hbar * area
    extra = quad(lambda E: math.exp((Vmax - E) / VT - action(E)),
                 0.0, Vmax)[0]
    return 1 + extra / VT


light, heavy = tunnel_factor(mass_light), tunnel_factor(mass_heavy)
assert light > heavy > 1

# Other neglected effects
N_top = ratios[-1] * Nstar
eta_boltz = math.log(N_top / Nc)
eta_fermi = float(mp.re(mp.findroot(
    lambda e: -mp.polylog(1.5, -mp.exp(e)) - N_top / Nc, eta_boltz)))
n_donor = Nc / 2 * math.exp(-donor_depth / VT)
N2 = 2 * Nstar
ionized = n_donor * (math.sqrt(1 + 4 * N2 / n_donor) - 1) / (2 * N2)
n_bound = table[0][0] * table[0][5]
p_bound = (Nc * band_density(mass_dos_h, T) * math.exp(-gap / VT) / n_bound)
hole_share = p_bound * L / Qt
assert hole_share < 1e-3
T_hot = 400.0
hot_V = full_barrier(Nstar, vt=kB * T_hot / q,
                     nc=band_density(mass_dos_e, T_hot))[0]
dopants = Nstar * L**3
edge_field = q * Qt / (2 * eps)
needed_depth = Vmax + VT * math.log(Nc / Nstar)
assert needed_depth + 5 * VT < mid_depth
assert Vmax < gap

print(f"grain width L = {L*1e9:.0f} nm")
print(f"trap density Qt = {Qt*1e-4:.2e} cm^-2")
print(f"relative permittivity = {eps_r}")
print(f"temperature = {T:.0f} K, kT = {VT*1e3:.2f} meV")
print(f"conduction-band density Nc = {Nc*1e-6:.3e} cm^-3")
print(f"midgap trap depth = {mid_depth:.2f} eV")
print(f"peak doping Qt/L = {Nstar*1e-6:.3e} cm^-3")
print(f"peak barrier formula = {Vmax*1e3:.2f} mV = {Vmax:.4f} V")
print(f"peak barrier / (kT/q) = {Vmax/VT:.2f}")
print(f"Boltzmann factor at peak = {math.exp(-Vmax/VT):.2e}")
print("N (cm^-3), depleted width per side (nm), V depletion (mV),")
print("  V full (mV), trap filling, centre n/N:")
for N, Vd, V, fill, nc_rel, nb_rel in table:
    W = min(L / 2, Qt / (2 * N))
    print(f"  {N*1e-6:.2e} {W*1e9:6.2f} {Vd*1e3:7.2f} {V*1e3:7.2f}"
          f" {fill:.4f} {nc_rel:.2e}")
print(f"largest depletion error at kT = 2 meV: {worst_low*1e3:.3f} mV")
print(f"full-solution peak at N L/Qt = {peak_ratio:.4f}")
print(f"full-solution peak height = {peak_V*1e3:.2f} mV")
print(f"shallow trap depth = {shallow_depth:.2f} eV")
print(f"shallow-trap peak at N L/Qt = {shallow_ratio:.3f}")
print(f"shallow-trap peak height = {shallow_V*1e3:.2f} mV")
print(f"depth needed, before kT margin = {needed_depth:.3f} eV")
print("full V at N = Qt/(30 nm), L = 15, 30, 60, 120 nm (mV):")
print("  " + " ".join(f"{v*1e3:.2f}" for v in size_V))
print(f"solver shift, rtol 1e-6 to 1e-9 = {shift*1e6:.3f} uV")
print(f"spherical grain: peak at N L/Qt = {sphere.x:.3f}")
print(f"spherical grain: peak height = {-sphere.fun*1e3:.2f} mV")
print(f"boundary field, full traps = {edge_field*1e-8:.3f} MV/cm")
print(f"silicon gap used = {gap:.2f} eV")
print(f"WKB estimate of current factor, m = {mass_light}: {light:.2f}")
print(f"  as barrier lowering = {VT*math.log(light)*1e3:.1f} meV")
print(f"WKB estimate of current factor, m = {mass_heavy}: {heavy:.2f}")
print(f"  as barrier lowering = {VT*math.log(heavy)*1e3:.1f} meV")
print(f"degeneracy shift of E_F at {N_top*1e-6:.1e} cm^-3 = "
      f"{(eta_fermi-eta_boltz)*VT*1e3:.2f} meV")
print(f"donor depth used = {donor_depth*1e3:.0f} meV")
print(f"ionized share, isolated donors, neutral Si at {N2*1e-6:.1e} cm^-3 = {ionized:.2f}")
print(f"hole sheet / Qt at lowest doping, at most {hole_share:.1e}")
print(f"full V at N = Qt/L and {T_hot:.0f} K = {hot_V*1e3:.2f} mV")
print(f"mean dopants in a cube L^3 at N = Qt/L: {dopants:.1f}")
print(f"relative dopant-number spread = {100/math.sqrt(dopants):.0f} %")
print("every check passed")
```

It prints:

```
grain width L = 30 nm
trap density Qt = 3.00e+12 cm^-2
relative permittivity = 11.7
temperature = 300 K, kT = 25.85 meV
conduction-band density Nc = 2.816e+19 cm^-3
midgap trap depth = 0.56 eV
peak doping Qt/L = 1.000e+18 cm^-3
peak barrier formula = 173.99 mV = 0.1740 V
peak barrier / (kT/q) = 6.73
Boltzmann factor at peak = 1.19e-03
N (cm^-3), depleted width per side (nm), V depletion (mV),
  V full (mV), trap filling, centre n/N:
  2.50e+17  15.00   43.50   43.50 0.2500 7.90e-08
  5.00e+17  15.00   87.00   87.00 0.5000 6.38e-07
  1.00e+18  15.00  173.99  173.51 0.9982 5.14e-03
  2.00e+18   7.50   87.00  110.05 1.0000 9.04e-01
  4.00e+18   3.75   43.50   67.31 1.0000 9.95e-01
largest depletion error at kT = 2 meV: 2.000 mV
full-solution peak at N L/Qt = 1.0010
full-solution peak height = 173.53 mV
shallow trap depth = 0.20 eV
shallow-trap peak at N L/Qt = 1.290
shallow-trap peak height = 90.16 mV
depth needed, before kT margin = 0.260 eV
full V at N = Qt/(30 nm), L = 15, 30, 60, 120 nm (mV):
  43.50 173.51 198.96 199.82
solver shift, rtol 1e-6 to 1e-9 = 0.006 uV
spherical grain: peak at N L/Qt = 3.000
spherical grain: peak height = 173.99 mV
boundary field, full traps = 0.232 MV/cm
silicon gap used = 1.12 eV
WKB estimate of current factor, m = 0.19: 2.80
  as barrier lowering = 26.7 meV
WKB estimate of current factor, m = 0.92: 1.76
  as barrier lowering = 14.7 meV
degeneracy shift of E_F at 4.0e+18 cm^-3 = 1.30 meV
donor depth used = 45 meV
ionized share, isolated donors, neutral Si at 2.0e+18 cm^-3 = 0.65
hole sheet / Qt at lowest doping, at most 2.1e-08
full V at N = Qt/L and 400 K = 170.23 mV
mean dopants in a cube L^3 at N = Qt/L: 27.0
relative dopant-number spread = 19 %
every check passed
```
